Permittivity of a tetragonal c-domain film clamped in plane

A ferroelectric film lies between two electrodes on a thick wafer, with its polarization along the film normal. A small voltage makes the film try to change its width as well as its thickness. The thickness can follow, because the top face is free. The width cannot, because the wafer holds it, so an in-plane stress appears and acts back on the polarization through the piezoelectric effect. How much smaller is the measured permittivity than that of the same material when it may deform freely?

**Setting and assumptions**

Axis 3 is the film normal and the polar axis; axes 1 and 2 lie in the plane. Strains Sᵢ and stresses Tᵢ carry Voigt indices 1 to 6, with engineering shear strains and tension positive. The electric displacement is D = ε₀E + P. Strains are small enough for linear elastic geometry.

(A) The static state is a single c-domain with tetragonal symmetry 4mm. Any static misfit strain is therefore equal along 1 and 2.

(B) A small field is added along 3, with E₁ = E₂ = 0. From here on E, D₃, Sᵢ and Tᵢ denote the small changes from the static state, unless called static. D₃ counts charge per unit area of the static film, and E is voltage per unit static thickness, so changes of shape need no separate term.

(C) The wafer fixes the in-plane strains: S₁ = S₂ = S₆ = 0.

(D) The film is much thinner than the electrode is wide, and the signal is slow compared with acoustic resonances. Mechanical equilibrium then makes T₃, T₄ and T₅ uniform through the thickness. They vanish at the free top face, hence everywhere under the electrode except near its edges.

(E) The change is isothermal, and no domain wall moves.

(F) The static state is locally stable: its free energy has a positive definite second derivative in strain and displacement.

**Lemma 1 (linear response).** Under (A), (B) and (E), with T₄ = T₅ = 0,

S₁ = s₁₁T₁ + s₁₂T₂ + s₁₃T₃ + d₃₁E
S₂ = s₁₂T₁ + s₁₁T₂ + s₁₃T₃ + d₃₁E
S₃ = s₁₃(T₁ + T₂) + s₃₃T₃ + d₃₃E
S₆ = s₆₆T₆
D₃ = εT E + d₃₁(T₁ + T₂) + d₃₃T₃

Here the sᵢⱼ are compliances at constant field and εT is the permittivity at constant stress.

*Proof.* For full (not incremental) quantities, the isothermal free energy density F obeys dF = Σ Tᵢ dSᵢ + E dD₃. Define g = F − Σ TᵢSᵢ − E D₃. Then

dg = −Σ Sᵢ dTᵢ − D₃ dE

so that Sᵢ = −∂g/∂Tᵢ and D₃ = −∂g/∂E. Mixed second derivatives of g do not depend on their order, which gives

∂Sᵢ/∂E = ∂D₃/∂Tᵢ = d₃ᵢ

The same coefficient thus describes the strain made by a field and the displacement made by a stress. Expanding to first order gives linear relations with these coefficients.

Symmetry removes the rest. A quarter turn about axis 3 exchanges directions 1 and 2 and leaves E unchanged, so d₃₁ = d₃₂, s₁₁ = s₂₂ and s₁₃ = s₂₃. The mirror x → −x reverses shears 5 and 6, and the mirror y → −y reverses shears 4 and 6; neither changes E or the normal stresses. Hence E and the normal stresses produce no shear, and T₆ produces no normal strain and no D₃. ∎

**Lemma 2 (stability).** Write Σ = s₁₁ + s₁₂. Under (F), Σ > 0, s₁₁ − s₁₂ > 0, and εT > 2d₃₁²/Σ.

*Proof.* The second derivative of F is the matrix that gives (T, E) from (S, D). The matrix of Lemma 1, which gives (S, D) from (T, E), is its inverse, and the inverse of a positive definite matrix is positive definite. So the sum of all SᵢTᵢ plus D₃E is positive for any nonzero choice of T and E.

For T₁ = −T₂ = T and E = 0 this sum is 2(s₁₁ − s₁₂)T², so s₁₁ − s₁₂ > 0. For T₁ = T₂ = T it is

2(ΣT + d₃₁E)T + (εT E + 2d₃₁T)E = 2ΣT² + 4d₃₁TE + εT E²

Setting E = 0 shows Σ > 0. Because this quadratic form is positive for every nonzero choice of T and E, its discriminant must be negative: 16d₃₁² − 8Σ εT < 0, or εT > 2d₃₁²/Σ. ∎

**Theorem.** Under (A) to (F), the small-signal permittivity of the film is

εf = εT − 2d₃₁²/(s₁₁ + s₁₂)

with s₁₁ and s₁₂ at constant field and all coefficients taken in the film's own static state. It satisfies 0 < εf ≤ εT, with equality on the right only if d₃₁ = 0.

*Proof.* By (C), S₆ = s₆₆T₆ = 0. Stability makes s₆₆ positive (take T₆ alone nonzero in the sum of Lemma 2), so T₆ = 0. Put T₃ = 0 and S₁ = S₂ = 0 in Lemma 1. Subtracting the second line from the first gives

0 = (s₁₁ − s₁₂)(T₁ − T₂)

and T₁ = T₂ follows from Lemma 2. The first line becomes 0 = ΣT₁ + d₃₁E, so

T₁ = T₂ = −d₃₁E/Σ

The displacement is then

D₃ = εT E + 2d₃₁T₁ = (εT − 2d₃₁²/Σ)E

The factor 2 counts the two stressed directions. One power of d₃₁ creates the stress and the other turns it back into displacement, so reversing the polarization, which reverses d₃₁, leaves the drop unchanged. The bounds follow from Lemma 2. ∎

**What "stress-free" means here**

The permittivity εT is measured while no *additional* stress builds up. It is not necessarily the permittivity of an unstressed crystal. If the film carries a static misfit stress, εT, d₃₁, s₁₁ and s₁₂ all belong to that stressed state. The difference between the film and an unstressed crystal then has two parts: the shift of εT caused by the static stress, and the clamping term of the theorem.

**Remark 1 (one clamped direction).** If S₁ = 0 but T₂ = T₃ = 0, then T₁ = −d₃₁E/s₁₁ and the permittivity is εT − d₃₁²/s₁₁. When s₁₂ < 0, clamping both directions costs more than twice this amount, because each in-plane stress then adds, through the Poisson effect, to the strain that the stress along the other axis must cancel. Both stresses are therefore larger than with one direction clamped.

**Remark 2 (constant displacement).** Apply T₁ = T₂ = T and adjust the field to keep D₃ = 0. The last line of Lemma 1 gives E = −2d₃₁T/εT, hence

S₁ = ΣT + d₃₁E = (Σ − 2d₃₁²/εT)T

The bracket is the biaxial compliance at constant displacement, ΣD. Dividing the theorem by εT gives

εf/εT = ΣD/Σ

The fractional loss of permittivity equals the fractional loss of biaxial compliance when the charge is held.

**Remark 3 (thickness response).** Keep S₁ = S₂ = 0 but allow T₃. Then T₁ = T₂ = −(d₃₁E + s₁₃T₃)/Σ, and Lemma 1 gives

S₃ = d′E + s′T₃, D₃ = εf E + d′T₃
d′ = d₃₃ − 2d₃₁s₁₃/Σ, s′ = s₃₃ − 2s₁₃²/Σ

The in-plane clamp therefore changes the piezoelectric coefficient too. If S₃ is also held at zero, T₃ = −d′E/s′, and the permittivity falls further to εf − d′²/s′. Stability makes s′ positive.

**Proposition (the same result from a nonlinear energy)**

Take the Landau energy density at constant stress

G = L(P) − ½Σ sᴾᵢⱼTᵢTⱼ − (electrostrictive terms)

where the sum runs over i and j, and sᴾ are compliances at constant polarization. For polarization P along 3,

L = a₁P² + a₁₁P⁴ + a₁₁₁P⁶

With T₁ = T₂ = T as the full in-plane stress and the others zero, this becomes

G = L − ΣP T² − 2Q₁₂P²T, ΣP = sᴾ₁₁ + sᴾ₁₂

The in-plane strain u, measured from the unstrained cubic state, follows from 2u = −∂G/∂T:

u = ΣP T + Q₁₂P²

The energy suited to fixed u is F = G + 2uT. Inserting u,

F = L − ΣP T² − 2Q₁₂P²T + 2ΣP T² + 2Q₁₂P²T = L + ΣP T²
F = L + (u − Q₁₂P²)²/ΣP

The field is E = dF/dP at fixed u, so εf = ε₀ + 1/F″. To compare with the theorem, let χ be the susceptibility dP/dE at constant stress. From E = ∂G/∂P = L′ − 4Q₁₂PT,

1/χ = L″ − 4Q₁₂T

At constant T, du = 2Q₁₂P dP, so d₃₁ = 2Q₁₂Pχ. At constant E, dP/χ = 4Q₁₂P dT, so

Σ = du/dT = ΣP + 2Q₁₂P(4Q₁₂Pχ) = ΣP + 2d₃₁²/χ

Differentiating F twice, and using (u − Q₁₂P²)/ΣP = T after the second derivative,

F″ = L″ − 4Q₁₂T + 8Q₁₂²P²/ΣP = 1/χ + 2d₃₁²/(χ²ΣP)

Multiplying numerator and denominator of 1/F″ by χΣP gives

1/F″ = χΣP/(ΣP + 2d₃₁²/χ) = χΣP/Σ = χ(Σ − 2d₃₁²/χ)/Σ = χ − 2d₃₁²/Σ

Adding ε₀ to both sides reproduces the theorem. The derivation also shows why the constant-field compliance is required: ΣP leaves out the strain produced when stress changes the polarization.

Two limits can be read off. In the nonpolar state, P = 0, d₃₁ vanishes and so does the clamping term; static misfit can still shift the permittivity through T. This is not the limit of a falling P on the polar side, where χ can grow faster than P shrinks. When the film of the example below is heated at fixed in-plane strain, the clamping term rises from about 17 ε₀ at 300 K to about 90 ε₀ at 800 K and 700 ε₀ at 1000 K. By 1100 K χ is negative and (F) fails although the clamped film is still stable, so the bounds of the theorem no longer apply there. If instead χ grows without bound while P stays finite, then 1/F″ tends to ΣP/(8Q₁₂²P²). In this model the clamp thus keeps the uniform response finite where the stress-free response would diverge.

**Worked example**

The parameters are round numbers of the rough size used for tetragonal lead titanate: a₁ = 3.8×10⁵ (300 − 750) = −1.71×10⁸ J m/C², a₁₁ = −7×10⁷ J m⁵/C⁴, a₁₁₁ = 2.6×10⁸ J m⁹/C⁶, Q₁₂ = −0.026 m⁴/C², sᴾ₁₁ = 8 and sᴾ₁₂ = −2.5 TPa⁻¹. The film is 100 nm thick at 300 K.

First let the static stress vanish. Then L′ = 0 with P ≠ 0 gives a₁ + 2a₁₁P² + 3a₁₁₁P⁴ = 0, whose positive root is P² = 0.566 C²/m⁴, or P = 75.3 μC/cm². Eliminating a₁ from L″ gives

1/χ = 8a₁₁P² + 24a₁₁₁P⁴ = 1.69×10⁹ m/F

This makes εT/ε₀ = 68.0, including 1 from the vacuum. The other coefficients are d₃₁ = −23.2 pm/V and Σ = 8.91 − 1.59 = 7.32 TPa⁻¹. The drop is

2(23.2×10⁻¹²)²/(7.32×10⁻¹²) = 1.47×10⁻¹⁰ F/m ≈ 16.6 ε₀

so εf/ε₀ = 68.0 − 16.6 = 51.4, a fall of about one quarter. Inserting ΣP = 5.5 TPa⁻¹ instead would give a drop of 22.2.

A separate calculation solved the full energy, with three polarization components and six stresses, while holding the in-plane strains and varying the field. It gave 51.37, equal to the formula's value to the digits shown. With one direction clamped it gave 61.2, and with all strains clamped 29.7. The thickness coefficient falls from d₃₃ = 79.5 to d′ = 43.9 pm/V.

Under a 50 μm square electrode, the capacitance is 11.4 pF instead of 15.1 pF. A 50 mV amplitude is a field of 5 kV/cm. When it points along P, the free film would shrink in plane; the wafer prevents this and a tension of 1.6 MPa results. Because d₃₁ < 0, that tension lowers the polarization.

Now compress the film in plane by a further 0.3 %, at the same temperature. The static stress is −0.41 GPa and P rises to 77.1 μC/cm². The equilibrium condition L′ = 4Q₁₂PT again reduces 1/χ to 8a₁₁P² + 24a₁₁₁P⁴, which increases with P here. So εT/ε₀ falls to 61.31. The clamping term is 14.35, and εf/ε₀ = 46.96; the direct calculation agrees. Of the total difference of about 21 from the unstressed crystal, about 7 comes from static stress and about 14 from clamping.

**Size of the neglected effects**

All figures below refer to the film without static stress, and the device inputs are rough.

*Electrodes.* Imperfect screening acts as a vacuum gap λ = 0.02 nm at each electrode. The voltage is Eh + 2λD/ε₀ for thickness h, so the apparent relative permittivity is 51.4/(1 + 2λ·51.4/h) = 50.3, provided the static field inside the film is zero. That requires the static polarization to be compensated, by fixed charge at the interfaces or by a bias of 3.4 V. Without compensation, the gaps leave a static field of about 330 kV/cm against P at zero voltage, and the model gives an apparent value of 55.5 at the same in-plane strain. Such a field exceeds the rough switching field quoted below, so an uncompensated film would tend to split into domains.

*Wafer.* A uniformly driven film pulls on its wafer (thickness H, biaxial modulus M) with force Th per unit width. The wafer surface strains by −Th/(MH) from compression and −3Th/(MH) from bending. This adds 4h/(MH) to Σ. For H = 0.5 mm and M = 350 GPa, the relative permittivity rises by 0.005 if the whole film is driven. Under a single 50 μm electrode the wafer yields locally, most of all near the edges; line forces along the four edges of the square give an average rise of about 0.1. Near the electrode edges the clamp is imperfect; strips one film thickness wide cover 0.8 % of the area.

*Field and temperature.* At +50 mV and −50 mV bias the model gives 51.3 and 51.4, and at +1 V it gives 50.0. At 350 K with the same in-plane strain it gives 54.8. Leakage at a resistivity of 10¹⁰ Ω cm contributes a loss tangent of 0.00035 at 10 kHz, and the film's thickness resonance lies near 9 GHz.

*Domains.* Suppose a fraction φ = 0.10 of the film consists of a-domains, whose polar axis lies in the plane. Across the polar axis the model's relative permittivity is 127. With frozen walls, a simple area average raises the film value by 0.10(126.6 − 51.4) ≈ 7.5. This ignores that strain, stress and field must match across the walls. For dense walls inclined at 45°, including this matching in the same model reduces the rise to about 2.7, provided the average strain along the polar axis of the a-domains is such that both domains are free of static stress. If the in-plane strain is instead kept at the single-domain value, the domains are stressed and the change is about −0.8.

Moving walls matter more. Replacing c by a-domain changes the strain along axis 1 by the twin strain St = 6.5 %. For dense, unpinned walls and a misfit offset e between 0 and St, the elastic strain along axis 1 is e − φSt. Its stress adds κ(e − φSt) to D₃ through the piezoelectric effect. Take the energy density

W = ½Y(φSt − e)² − [(1 − φ)P + κ(e − φSt)]E

With S₂ = 0 and T₃ = 0, T₂ = −s₁₂T₁/s₁₁, so Y = T₁/S₁ = s₁₁/(s₁₁² − s₁₂²) = 116 GPa. Likewise κ = d₃₁(T₁ + T₂)/S₁ = d₃₁/Σ = −3.17 C/m². Setting dW/dφ = 0 gives YSt(φSt − e) + (P + κSt)E = 0, hence dφ/dE = −(P + κSt)/(YSt²). The square bracket in W changes by −(P + κSt) per unit of φ, so wall motion contributes

(P + κSt)²/(YSt²) = (0.753 − 0.207)²/(1.16×10¹¹ × 0.065²) ≈ 6.1×10⁻¹⁰ F/m

or roughly 70 ε₀. Leaving out κ would give P²/(YSt²), about 130 ε₀, which is the value listed in the output. The estimate ignores pinning, wall energy and stray fields, and gives both domains the same stiffness and the same κ. It therefore holds for small a-domain fractions: dense 45° walls with full matching in the same model give about 70 ε₀ for φ up to 0.1, rising to about 115 ε₀ at φ = 0.5. It is about four times the clamping drop, so mobile walls could lift the permittivity above the stress-free single-domain value.

**Comparison with real films**

The example lies in the regime of lead titanate films grown on a substrate of nearly matching in-plane lattice parameter, such as strontium titanate. The coefficients are rough: changing each independently by up to 10 % moves the fractional drop mostly between 0.20 and 0.30. It should therefore be read as about a quarter and not as 24.5 %. One model value is far from practice: reversing the whole film uniformly takes 2.4 MV/cm, whereas real films switch at roughly 0.1 MV/cm by domain nucleation and growth, and a rough breakdown field is 1 MV/cm. The 5 kV/cm signal is well below all three, but a 1 V bias against the polarization would reach the rough switching field. The assumption most easily broken is the single, immobile domain. For the numbers used here, 10 % of frozen a-domains with dense 45° walls, both domains free of static stress, cancels about a sixth of the clamping drop, and freely moving walls would overwhelm it. A measured permittivity therefore tests the theorem only when the film is known to be a single c-domain or its walls are known to be immobile and their static contribution is subtracted.

The numerical output below lists the coefficients for both films and the estimates of the neglected effects.

Numbers as computed

```
INPUTS (round, rough lead titanate size)
a1 slope: 3.8e+05 J m/(C2 K)
Curie-Weiss and use temperature: 750 | 300 K
a11 | a12: -7e+07 | 7.5e+08 J m5/C4
a111 | a112 | a123: 2.6e+08 | 6.1e+08 | -3.7e+09 J m9/C6
Q11 | Q12 | Q44: 0.089 | -0.026 | 0.068 m4/C2
s11 | s12 | s44 at constant P: 8 | -2.5 | 9 1/TPa
thickness: 100 nm
electrode side: 50 um
ac amplitude: 50 mV
FILMS: no static stress | 0.3 % further compression
polarization: 75.27 | 77.11 uC/cm2
in-plane strain from cubic: -1.473 | -1.773 %
static in-plane stress: 0 | -0.4129 GPa
d31: -23.22 | -21.41 pm/V
d33 free: 79.5 | 73.29 pm/V
d33 in film: 43.88 | 41.02 pm/V
s11 at constant E: 8.909 | 8.858 1/TPa
s12 at constant E: -1.591 | -1.642 1/TPa
s13 at constant E: -5.611 | -5.439 1/TPa
s11+s12 at constant E: 7.318 | 7.217 1/TPa
s11+s12 at constant D: 5.527 | 5.528 1/TPa
eps_r at constant stress: 68.02 | 61.31
drop 2 d31^2/(s11+s12), relative: 16.65 | 14.35
eps_r film, formula: 51.37 | 46.96
eps_r film, direct: 51.37 | 46.96
eps_r one direction clamped: 61.18 | 55.46
eps_r all strains clamped: 29.72 | 27.69
wrong drop with constant-P s: 22.15 | 18.83
DEVICE, film without static stress
capacitance free | film: 15.06 | 11.37 pF
ac field: 5 kV/cm
in-plane stress amplitude: 1.587 MPa
NEGLECTED EFFECTS (rough inputs)
screening length per electrode: 0.02 nm
eps_r with screening: 50.34
wafer thickness: 0.5 mm
wafer biaxial modulus: 350 GPa
eps_r rise from wafer yielding: 0.0052
edge strip share of electrode: 0.8 %
eps_r at +50 mV | -50 mV: 51.3 | 51.44
eps_r at +1 V bias: 49.99
eps_r at 350 K, same in-plane strain: 54.82
model uniform switching field: 2351 kV/cm
rough real switching | breakdown: 100 | 1000 kV/cm
resistivity: 1e+10 ohm cm
leakage loss tangent at 10 kHz: 0.00035
density: 8000 kg/m3
thickness resonance: 8.8 GHz
eps_r across polar axis: 126.6
eps_r change, 10 % a-domains, frozen: 7.5
twin strain: 6.515 %
twin modulus: 115.9 GPa
eps_r added by free dense walls: 1.3e+02
```
